# Why Subthreshold Leakage Runs Through the Centre of a Double-Gate Transistor

Suppose that subthreshold leakage in a short double-gate transistor is estimated from the barrier at the body surfaces, where the gates sit. For the device worked out below, with idealized contacts, that barrier is 0.481 eV. At the body centre it is only 0.405 eV, and at room temperature the difference makes the electron density there about 19 times larger. The surface estimate misses most of the leakage and also credits the gates with more control over it than they have. The reason lies in the shape of the potential that source and drain push into the body.

## The model

An undoped semiconductor body occupies $|y|<a$ and has permittivity $\varepsilon_s$. On each face lies an insulator of thickness $t$ and permittivity $\varepsilon_i$, covered by a gate. The gates are identical and share one voltage. The n-type source is at $x=0$ and the drain at $x=L$. Nothing varies along the third direction.

Electron energy is $-q\phi$, so a higher potential $\phi$ means a lower barrier. Below threshold I neglect the charge of the mobile electrons, which leaves

$$\nabla\cdot(\varepsilon\nabla\phi)=0 .$$

Far from both contacts the gates would set the body to a constant potential $\phi_g$. Write $\phi=\phi_g+u$. Then $u$ vanishes on both gates and is driven by the contacts alone. Let $u_s$ and $u_d$ be the source and drain potentials measured from $\phi_g$; below threshold both are positive.

## The slowest mode

Insert $u=X(x)Y(y)$ and divide by $\varepsilon XY$:

$$\frac{X''}{X}=-\frac{(\varepsilon Y')'}{\varepsilon Y}=k^2 .$$

The sides depend on different variables, so $k^2$ is constant. It is positive: multiplying $(\varepsilon Y')'=-k^2\varepsilon Y$ by $Y$ and integrating by parts from gate to gate, where $Y=0$, gives $k^2\int\varepsilon Y^2dy=\int\varepsilon Y'^2dy$. Each mode therefore varies exponentially along the channel, with decay length $1/k$.

Equal gates and symmetric contacts excite even modes only. For these

$$Y=\cos ky\ \ (|y|<a),\qquad Y=A\sin k(a+t-|y|)\ \ (a<|y|<a+t).$$

At the interface, continuity of potential and of normal displacement requires

$$\cos ka=A\sin kt,\qquad \varepsilon_s\sin ka=\varepsilon_iA\cos kt .$$

Dividing the second by the first gives

$$\tan ka\,\tan kt=\frac{\varepsilon_i}{\varepsilon_s}.$$

As $k$ grows from zero until the larger of $ka$ and $kt$ reaches $\pi/2$, the left side rises steadily from zero to infinity. The smallest root thus lies in this interval and has $ka<\pi/2$. Its mode is positive throughout the body and falls from 1 at the centre to $\cos ka$ at the surface.

Along the channel, the barrier is a minimum of $\phi$, so $\phi_{xx}>0$. Laplace's equation then demands $\phi_{yy}<0$: on the centre line the potential has a maximum across the body. In terms of field lines, those from source and drain bend towards the gates and end there. The gates hold the nearby surface more firmly than the distant centre.

## How much of the mode reaches the barrier

The shape alone does not decide whether leakage is concentrated; the amplitude matters too. Take the contact potential to be $u_sf(y)$ at the source and $u_df(y)$ at the drain, with $f=1$ in the body and $f=(a+t-|y|)/t$ in the insulator.

Two modes $m,n$ obey

$$(k_m^2-k_n^2)\int\varepsilon Y_mY_n\,dy=\big[\varepsilon(Y_mY_n'-Y_nY_m')\big]_{\rm gates}=0,$$

so different modes are orthogonal with weight $\varepsilon$. The coefficient of the lowest one in the expansion of $f$, which may exceed one, is

$$g=\frac{\int_0^{a+t}\varepsilon Yf\,dy}{\int_0^{a+t}\varepsilon Y^2dy}.$$

For the numerator, use the mode equation and integrate by parts. The boundary term vanishes because $Y'(0)=0$ and $f(a+t)=0$, while $f'=-1/t$ in the insulator and zero in the body:

$$k^2\!\int_0^{a+t}\!\varepsilon Yf\,dy=\int_0^{a+t}\!\varepsilon Y'f'dy=-\frac{\varepsilon_i}{t}[0-Y(a)]=\frac{\varepsilon_i\cos ka}{t}.$$

The denominator is

$$\varepsilon_s\Big[\frac a2+\frac{\sin ka\cos ka}{2k}\Big]+\varepsilon_iA^2\Big[\frac t2-\frac{\sin kt\cos kt}{2k}\Big].$$

Multiplying the two interface conditions together gives $\varepsilon_iA^2\sin kt\cos kt=\varepsilon_s\sin ka\cos ka$, so the trigonometric terms cancel. Hence

$$g=\frac{2\varepsilon_i\cos ka}{k^2t\,(\varepsilon_sa+\varepsilon_itA^2)},\qquad A=\frac{\cos ka}{\sin kt}.$$

Keeping the slowest mode, $u=S(x)\cos ky$ in the body, and matching both contacts gives

$$S=g\,\frac{u_s\sinh k(L-x)+u_d\sinh kx}{\sinh kL}=\alpha\cosh kx-\beta\sinh kx,$$

where expanding $\sinh k(L-x)$ identifies

$$\alpha=gu_s,\qquad \beta=g\,\frac{u_s\cosh kL-u_d}{\sinh kL}.$$

Setting $\alpha=S_{\min}\cosh kx_m$ and $\beta=S_{\min}\sinh kx_m$ turns this into $S=S_{\min}\cosh k(x-x_m)$. Since $S_{\min}^2=\alpha^2-\beta^2$ and $\sinh^2kL-\cosh^2kL=-1$,

$$S_{\min}=\frac{g\sqrt{2u_su_d\cosh kL-u_s^2-u_d^2}}{\sinh kL}\simeq 2g\sqrt{u_su_d}\;e^{-kL/2}.$$

The last form holds for large $kL$. The minimum lies inside the channel if $u_d<u_s\cosh kL$ and $u_s<u_d\cosh kL$.

## From potential to leakage

With Boltzmann statistics and thermal voltage $v_T=k_BT/q$, the electron density is $n=n_ie^{\phi/v_T}w$, where $w=e^{-V/v_T}$ and $V$ is the quasi-Fermi potential. If $w$ is uniform across the body at the barrier,

$$\frac{n(0)}{n(a)}=\exp\!\left[\frac{S_{\min}(1-\cos ka)}{v_T}\right].$$

The drift-diffusion electron flux is

$$\mathbf F=-D\Big(\nabla n-\frac{n}{v_T}\nabla\phi\Big)=-Dn_ie^{\phi/v_T}\nabla w .$$

With $w$ uniform across the body, the flux along $x$ has the density's transverse profile. In the opposite extreme, without transverse flow, each line $y=\text{const}$ carries a flux proportional to $1/\int e^{-\phi/v_T}dx$. This favours the centre further, because the curvature $k^2S_{\min}\cos ky$ along $x$ is largest there and its barrier is the narrowest.

## A 20 nm device

Take a silicon body 8 nm thick ($a=4$ nm), $\varepsilon_s=11.7$, an insulator with $t=3$ nm and $\varepsilon_i=20$, $L=20$ nm and $T=300$ K. The gates have a midgap work function and zero bias, so $\phi_g=0$. With the source Fermi level at the conduction-band edge and a gap of 1.12 eV, $u_s=0.56$ V; a drain bias of 0.70 V makes $u_d=1.26$ V.

The mode condition gives $k=0.2609$ nm⁻¹, a decay length of 3.83 nm, and $\cos ka=0.503$. The next even mode decays over 1.56 nm. With $g=1.274$,

$$2g\sqrt{u_su_d}\,e^{-kL/2}=2(1.274)(0.840)(0.0736)\ \text{V}\approx0.158\ \text{V},$$

and the full expression gives 156.3 mV. The centre-to-surface difference is $156.3(1-0.503)\approx77.7$ mV, or 3.0 thermal voltages, and the density ratio is $e^{3.0}\approx20$.

A two-dimensional finite-volume solution of the same Laplace problem, which uses no modes, gives 155.5 mV at the centre and 79.5 mV at the surface, hence a ratio of 18.9. The faster modes account for the difference: the largest departure of the normalized profile from $\cos ky$ drops from 0.0081 at 20 nm to 0.0012 at 30 nm.

Solving the drift-diffusion equation in this two-dimensional potential, with constant mobility, gives a current-density ratio of 20.6. It lies between the density ratio of 18.9 and the isolated-line value of 24.8. The middle half of the body carries 80% of the current, against 50% for a uniform flow.

## When the centre stops dominating

The exponent equals one when

$$L_*=\frac2k\ln\frac{2g\sqrt{u_su_d}\,(1-\cos ka)}{v_T}\approx28\ \text{nm}$$

for this cross-section and bias. The two-dimensional density ratio is 2.27 at 30 nm and 1.25 at 40 nm: a long channel leaks almost evenly in this classical model. At 15 nm it is 204, while the single mode predicts 287. The exponent is then only about 6% too large, but exponentiation magnifies the error.

Strong leakage and central leakage are different things. If $\varepsilon_ia/(\varepsilon_st)$ and $\varepsilon_it/(\varepsilon_sa)$ are both small, then $ka$ and $kt$ are small, $k^2\simeq\varepsilon_i/(\varepsilon_sat)$, and $1-\cos ka\simeq\varepsilon_ia/(2\varepsilon_st)$. The mode reaches far along the channel but is nearly flat across it. For $t\to0$, by contrast, $ka\to\pi/2$ and the surface is pinned to $\phi_g$.

When $kt$ is small, $\tan kt\simeq kt$ and the mode condition becomes $k\tan ka\simeq\varepsilon_i/(\varepsilon_st)$, so the insulator enters only through its capacitance per area, proportional to $\varepsilon_i/t$. Here $kt\approx0.78$, $\tan kt$ is clearly larger than $kt$, and the physical thickness matters as well. Silicon dioxide of equal capacitance would be 0.585 nm thick. With body, length and biases held fixed, the single-mode formula then gives a decay length of 3.59 nm, $S_{\min}=123$ mV and a density ratio of 14, against 3.83 nm, 156 mV and 20 for the high-k layer.

## The leakiest path is the least controlled

Raising $\phi_g$ lowers $u_s$ and $u_d$ equally. Differentiate $S_{\min}^2$ with respect to a common increase of both, and use $\sinh^2kL=(\cosh kL-1)(\cosh kL+1)$:

$$S_{\min}'=\frac{g^2(u_s+u_d)(\cosh kL-1)}{S_{\min}\sinh^2kL}=\frac{g^2(u_s+u_d)}{S_{\min}(1+\cosh kL)}.$$

The shift of $x_m$ does not contribute at first order, since $S$ is stationary there. The barrier potential at height $y$ thus follows the gate by the fraction $1-S_{\min}'\cos ky$, which is smallest at the centre. Here it is 0.798 at the centre and 0.898 at the surface; shifting the gate in the two-dimensional solution gives 0.798 and 0.897. The local swings, $v_T\ln10$ divided by these fractions, are 75 and 66 mV per decade.

## What a real device changes

These dimensions are roughly those of a modern logic fin, though 3 nm is thick for its high-k layer, and a real stack usually has a thin silicon dioxide layer beneath. Adding 0.7 nm of it raises the centre potential to 227 mV but leaves the density ratio at 18: the mode reaches further and is flatter. The estimated drain-edge field in that layer, 9.8 MV/cm, is close to the rough breakdown scale of silicon dioxide; depletion of the drain near the gate edge would reduce it.

Quantum confinement is the largest correction to the interpretation. Hard walls push electrons off the surfaces even in a flat potential: for silicon's anisotropic masses and a (100) surface, the middle half then holds 75% of the density. Adding the mode raises this to 83%; the classical figure with the mode is 79%. For a (110) surface, the usual sidewall of a fin, the confined shares are 79% without the mode and 84% with it. Central leakage in so thin a body thus has two causes, and the mode supplies the part that grows as the channel shortens.

Of the other effects, depletion of the contacts and heating lower the density ratio most:

- Electrons spilling from the contacts change the centre potential by less than 1 mV. Depletion of a source doped to $10^{20}$ cm⁻³ adds about 0.6 nm to the channel, which by the exponential law would lower the ratio from 20 to about 16. The field at the drain is larger: at the same doping it depletes about 1.4 nm more, which by the same law brings the ratio down to about 10. These estimates are rough: they count the whole depleted width as added channel, whereas a sharp-edged layer shifts the contact by only half its width, which would give about 18 and 14. Solving for the potential and the contact charge together, with abrupt junctions and insulating spacers beside the gates, gives about 10 with Fermi-Dirac statistics, which at this doping put the source Fermi level about 60 meV above the band edge, and about 9 if $u_s$ is held at 0.56 V with Boltzmann statistics. The result depends strongly on doping: at $2\times10^{19}$ cm⁻³, where the Fermi level does sit at the band edge, the ratio is only about 4. What follows refers to $10^{20}$ cm⁻³. The local swings then become about 68 mV per decade at the centre and 64 at the surface, instead of 75 and 66. The centre still dominates and is still the least controlled, but both contrasts are weaker than with ideal contacts.
- Tunnelling through the barrier multiplies the current by about 1.3 at the centre and between 1.1 and 1.2 at the surface, treating each line separately with a mass of 0.19 electron masses. This is silicon's lightest mass; for a mass of 0.92 the factors are only about 1.05 and 1.03.
- At 358 K, with potentials held fixed, the density ratio falls from 19 to 12.
- For a rough mobility of 300 cm²/Vs the mean free path is 15 nm, while the barrier top at the centre is 4 nm wide within one $k_BT$. Transport is therefore largely ballistic, and the drift-diffusion profile is a limiting case. If the source fills the forward-moving half of a Maxwell distribution at the barrier, the flux again follows the density.

Unequal gates would excite odd modes and move the leakage path off centre. Band-to-band tunnelling is not included: with ideal contacts the valence-band edge at the surface barrier lies about 0.06 eV above the conduction-band edge of the drain, so this separate leakage path is energetically open at the surface.

## Table of computed values

```
body 8.0 nm, insulator 3.0 nm, channel 20.0 nm
permittivities: body 11.7, high-k 20.0, SiO2 3.9
temperature 300 K, thermal voltage 25.85 mV
gap 1.12 eV, drain bias 0.70 V
source, drain drive us, ud = 0.56, 1.26 V
mode constant k = 0.2609 1/nm, decay length 3.832 nm
k from eigenproblem = 0.2609 1/nm
next even decay length 1.555 nm
lowest odd decay length 2.148 nm
k a = 1.0437 rad, surface/centre cos(ka) = 0.5030
launch factor g = 1.2740 (eigenproblem 1.2740)
S_min formula 156.3 mV at x = 8.43 nm
2D potential: centre 155.5, surface 79.5 mV
2D barrier position 8.4 nm
source barrier: centre 0.405, surface 0.481 eV
shape error: L=20 nm 0.0081, L=30 nm 0.0012
L=15 nm: centre 289.6 mV, density ratio 2D 203.77, mode 286.61
L=20 nm: centre 155.5 mV, density ratio 2D 18.93, mode 20.20
L=30 nm: centre 42.7 mV, density ratio 2D 2.27, mode 2.27
L=40 nm: centre 11.6 mV, density ratio 2D 1.25, mode 1.25
current-density ratio centre/surface 20.62
isolated-filament current ratio 24.78
current/flat-Fermi bound 0.9987
current/filament bound 1.0019
middle-half share: density 0.793, current 0.799
gate control: centre 0.798, surface 0.898
2D gate control: centre 0.798, surface 0.897
local swing: centre 74.6, surface 66.3 mV/decade
equal-capacitance SiO2: 0.585 nm, decay 3.594 nm
equal-capacitance SiO2: S_min 123.4 mV, ratio 14.36
with contact electrons: centre 155.2 mV, ratio 18.83
source depletion at 1e20 cm^-3: 0.63 nm
with 0.7 nm SiO2 interlayer: centre 227.0 mV, ratio 18.39
drain-edge field: high-k alone 4.20 MV/cm
drain-edge field in SiO2 interlayer 9.81 MV/cm
quantum middle-half share: flat 0.749, mode 0.835
lowest subband above centre band edge 14.9 meV
tunnelling factor: centre 1.32, surface 1.17
band-to-band window: centre -0.015, surface 0.061 eV
mean free path 14.7 nm at 300 cm2/Vs
barrier-top width within kT 4.35 nm
barrier-centre electron density 4.09e+12 cm^-3
density ratio at 358 K: 11.75
```
